# The Townes–Dailey relation and chlorine couplings in Cl2, ICl and NaCl

## Definitions and conventions

The nucleus of interest is ³⁵Cl, placed at the origin. The bond lies along $z$. Let $\phi$ be the electrostatic potential produced by all charges outside this nucleus, and let

$$V_{zz}=\left.\frac{\partial^2\phi}{\partial z^2}\right|_{0},\qquad \chi=\frac{eQV_{zz}}{h}. \tag{1}$$

Here $e>0$ is the elementary charge and $Q$ is the nuclear quadrupole moment, which has the dimension of an area. The frequency $\chi$ is the quadrupole coupling constant, given below in MHz.

The isotropic part of the second-derivative tensor does not orient the nucleus, so $V_{zz}$ always means the component of the traceless tensor. In an axially symmetric molecule $V_{xx}=V_{yy}=-V_{zz}/2$, and $V_{zz}$ specifies the whole tensor.

Let $N_x,N_y,N_z$ be the numbers of electrons in the chlorine orbitals $3p_x,3p_y,3p_z$, each between 0 and 2. The unbalanced p population is

$$U=\frac{N_x+N_y}{2}-N_z. \tag{2}$$

It is positive when the p shell lacks electrons along the bond. The subscript 210 denotes one electron in the valence $p_z$ orbital, with the last two digits giving $l=1$, $m=0$. The first digit is only a label here and is not the principal quantum number, which is 3 for chlorine.

## Statement

**Assumptions.**

1. The molecule is axially symmetric about $z$.
2. The valence density on chlorine is described by orthonormal $s,p_x,p_y,p_z$ orbitals, and the p orbitals have the radial function of the free atom.
3. The inner shells respond to the valence gradient by multiplying it by a factor $\kappa$, which is the same in the atom and in the molecule.
4. The net gradient from everything else is negligible. This covers the neighbour's nucleus and electrons, the overlap density between the atoms, and d and f admixture.

**Theorem (Townes–Dailey).** Under these assumptions

$$\boxed{\;\chi_{\rm mol}=\left[N_z-\frac{N_x+N_y}{2}\right]\chi_{210}=-U\,\chi_{210}\;} \tag{3}$$

where $\chi_{210}$ is the coupling from one $p_z$ electron, including the factor $\kappa$.

The proof needs the gradient of one electron and its averages over the valence orbitals.

## Lemma 1: the gradient of one electron

An electron at $\mathbf r=(x,y,z)$, at distance $r$ and polar angle $\theta$, contributes

$$V_{zz}=-\frac{e}{4\pi\varepsilon_0}\,\frac{3\cos^2\theta-1}{r^3}. \tag{4}$$

**Proof.** At a field point $\mathbf x$ its potential is $-e/(4\pi\varepsilon_0 d)$, with $d=|\mathbf x-\mathbf r|$. Differentiating $1/d$ once and then again with respect to $x_z$ gives

$$\frac{\partial}{\partial x_z}\frac1d=-\frac{x_z-z}{d^3},\qquad
\frac{\partial^2}{\partial x_z^2}\frac1d=-\frac1{d^3}+\frac{3(x_z-z)^2}{d^5}.$$

At $\mathbf x=0$ we have $d=r$, and the second expression becomes $(3z^2-r^2)/r^5$. Setting $z=r\cos\theta$ gives (4). Electron density at the nucleus itself adds an isotropic contact term, which the traceless convention removes. ∎

The minus sign is the sign of the electron's charge. A positive point charge on the axis gives a positive $V_{zz}$, and an electron there gives a negative one.

## Lemma 2: averages over s and p orbitals

The angular averages of $3\cos^2\theta-1$ are

$$p_z:\ \frac45,\qquad p_x,p_y:\ -\frac25,\qquad s:\ 0. \tag{5}$$

All cross terms between different members of the set $s,p_x,p_y,p_z$ vanish.

**Proof.** Put $c=\cos\theta$. The angular part of $p_z$ is $\sqrt{3/4\pi}\,c$, so

$$\langle c^2\rangle_{p_z}=\frac{3}{4\pi}\,2\pi\int_{-1}^{1}c^4\,dc=\frac32\cdot\frac25=\frac35,$$

and $3\cdot\frac35-1=\frac45$. The angular part of $p_x$ is $\sqrt{3/4\pi}\,\sin\theta\cos\varphi$. Since $\int_0^{2\pi}\cos^2\varphi\,d\varphi=\pi$,

$$\langle c^2\rangle_{p_x}=\frac{3}{4\pi}\,\pi\int_{-1}^{1}(1-c^2)c^2\,dc=\frac34\left(\frac23-\frac25\right)=\frac15,$$

and $3\cdot\frac15-1=-\frac25$. The same holds for $p_y$ by rotation about $z$. For an s orbital $\langle c^2\rangle=\frac13$, which gives zero. The radial integral of $r^{-3}$ diverges at the origin for an s orbital, so the angular integral is done first, outside a small sphere. It vanishes at every radius, and so does the limit of zero sphere radius.

The product of s and p orbitals is odd under inversion while $3c^2-1$ is even, so their cross term is zero. The cross terms among the p orbitals contain $\int\cos\varphi\,d\varphi$, $\int\sin\varphi\,d\varphi$ or $\int\sin\varphi\cos\varphi\,d\varphi$ over a full turn, and these vanish. ∎

## Proof of the theorem

By Lemmas 1 and 2, one electron in $p_z$ gives

$$V_{210}=-\frac45\,\frac{e}{4\pi\varepsilon_0}\langle r^{-3}\rangle, \tag{6}$$

where the average is over the radial function of the 3p orbital. One electron in $p_x$ or $p_y$ gives $-\frac12V_{210}$, because $-\frac25=-\frac12\cdot\frac45$ and the radial average is the same by assumption 2.

The expectation value of a one-electron operator is a sum over the elements of the one-electron density matrix. All off-diagonal elements multiply zero, by Lemma 2. Only the populations remain:

$$V_{zz}^{\rm val}=N_zV_{210}-\frac12(N_x+N_y)V_{210}=-U\,V_{210}. \tag{7}$$

By assumption 3 the inner shells turn this into $-U\kappa V_{210}$, and by assumption 4 nothing else contributes. Multiplication by $eQ/h$ gives (3), with

$$\chi_{210}=\frac{eQ\,\kappa V_{210}}{h}. \;\;∎ \tag{8}$$

**Remark (signs and limits).** For ³⁵Cl, $Q$ is negative, roughly $-0.082$ barn, and $V_{210}$ is negative by (6), so $\chi_{210}$ is positive. A closed p shell has $U=0$ and gives no coupling. A chlorine atom with its hole in $p_z$ has $N_x=N_y=2$, $N_z=1$, hence $U=1$ and $\chi=-\chi_{210}$. A hole in $p_x$ gives $U=\frac32-2=-\frac12$. Then $V_{zz}$ has the opposite sign, although the gradient is now axial about $x$ rather than about $z$.

## Proposition: the atomic reference

The free atom supplies $\chi_{210}$ through its hyperfine structure. The quadrupole constant $B$ of an atomic level is $eQ/h$ times the average of $V_{zz}$ in the state $M_J=J$. For the ground level ²P₃/₂ of chlorine,

$$B=\frac12\chi_{210}. \tag{9}$$

**Proof.** The state $M_J=\frac32$ has $M_L=1$ and $M_S=\frac12$. A full p shell has $M_L=0$, so the electron missing from $p^5$ is one with $m=-1$. The density of an $m=\pm1$ orbital is the mean of the $p_x$ and $p_y$ densities, so such an electron would contribute $-\frac12V_{210}$. The full shell contributes zero, and removing this electron leaves $+\frac12V_{210}$. The factor $\kappa$ multiplies it as before, and (9) follows from (8). ∎

The rough value $\chi_{210}=110$ MHz used below therefore corresponds to $B=55$ MHz.

A Hartree–Fock calculation shows where this size comes from. The free atom, made spherical by placing 5/3 electrons in each 3p orbital, has $\langle r^{-3}\rangle=6.48$ bohr⁻³, so $V_{210}=-0.8\times6.48=-5.19$ atomic units (a.u.). One a.u. of gradient times one barn corresponds to 234.96 MHz, hence

$$234.96\times(-0.082)\times(-5.19)\ \text{MHz}\approx100\ \text{MHz}.$$

When the atom with its hole in $p_z$ is solved by unrestricted Hartree–Fock, its full gradient is 5.70 a.u. This is 10% larger in magnitude than the $V_{210}$ of the spherical atom. The difference combines the response of the inner shells with the readjustment of the valence orbitals, and the calculation does not separate the two.

## Corollary: what U says about a bond

Let chlorine form its σ bond with a hybrid of s share $a$, and let the orthogonal hybrid hold a lone pair:

$$b=\sqrt a\,s+\sqrt{1-a}\,p_z,\qquad \ell=\sqrt{1-a}\,s-\sqrt a\,p_z. \tag{10}$$

Let $b$ hold $1+i$ electrons and $\ell$ hold 2, and let $p_x$ and $p_y$ together have lost $\pi$ electrons. (Here $\pi$ is a population, not the number.) Then

$$U=(1-a)(1-i)-\frac{\pi}{2}. \tag{11}$$

**Proof.** The $p_z$ weight is $1-a$ in $b$ and $a$ in $\ell$. A full orbital has no off-diagonal density-matrix element with another orbital, so the weights simply add:

$$N_z=(1-a)(1+i)+2a.$$

With $N_x+N_y=4-\pi$,

$$U=2-\frac{\pi}{2}-(1-a)(1+i)-2a
=(1-a)\bigl[2-(1+i)\bigr]-\frac{\pi}{2},$$

where $2-2a=2(1-a)$ was used. This is (11). ∎

The chlorine valence shell now holds $2+(1+i)+(4-\pi)$ electrons, against 7 in the neutral atom. Its charge is therefore $-(i-\pi)e$. For $\pi=0$, $i$ is the ionic character of the bond, with chlorine negative.

One measured coupling gives one number, $U$, while (11) contains three unknowns. An ionic character follows only after $a$ and $\pi$ have been fixed by other information or by assumption. With $\pi=0$,

$$i=1-\frac{U}{1-a}. \tag{12}$$

## Application to three chlorides

The inputs are rough measured ³⁵Cl couplings of $-110$ MHz for Cl₂, $-86$ MHz for ICl and $-5.6$ MHz for NaCl. Equation (3) gives $U=-\chi_{\rm mol}/\chi_{210}$.

**Cl₂.**
$$U=110/110=1.00.$$
The two atoms are equivalent, so each is neutral and $i=\pi$. With $\pi=0$ this gives $i=0$, and equation (11) then gives $a=1-U=0$. Both inputs are rounded to two figures, so $U$ is uncertain by several hundredths, and an s share of a few per cent is not excluded. A coupling equal to that of the atom does not mean that there is no bond. With $a=0$ and $\pi=0$, equal sharing leaves each atom with one $p_z$ electron and full $p_x$ and $p_y$ orbitals, the same p populations as in the free atom with its hole along $z$.

**ICl.**
$$U=86/110=0.78.$$
With no s share, $i=1-0.78=0.22$. With $a=0.15$, $i=1-0.782/0.85=0.08$. The same coupling thus allows ionic characters that differ by more than a factor of two. The fall in $|\chi|$ from Cl₂ to ICl agrees with electron transfer towards chlorine, but its amount depends on the assumed hybridization.

**NaCl.**
$$U=5.6/110=0.051.$$
Equation (12) gives $i=0.95$ for $a=0$ and $0.94$ for $a=0.15$. The s share now hardly matters, because it enters multiplied by a small $U$. These values are nominal, however, since assumption 4 is in doubt for an ionic molecule, as shown below.

## Comparison with a full field gradient

The relation can be examined by computing both of its sides from a molecular wave function. Restricted Hartree–Fock calculations were made at fixed bond lengths of 1.99 Å (Cl₂), 2.32 Å (ICl) and 2.36 Å (NaCl). The basis was def2-TZVP, uncontracted on chlorine, with an effective core potential on iodine. Electron correlation, vibration and spin–orbit coupling are left out.

One side is $V_{\rm mol}/V_{\rm atom}$, the complete gradient at chlorine divided by the 5.70 a.u. of the free atom. The other is $U_{\rm pop}$, obtained from the populations of free-atom orbitals made orthogonal by Löwdin's symmetric procedure.

| | $U$ from measured $\chi$ | $V_{\rm mol}/V_{\rm atom}$ | $U_{\rm pop}$ |
|---|---|---|---|
| Cl₂ | 1.00 | 1.07 | 0.94 |
| ICl | 0.78 | 0.81 | 0.69 |
| NaCl | 0.051 | 0.038 | 0.044 |

The order of the molecules is the same in all three columns. For Cl₂ and ICl the populations fall below the gradient ratio by 0.13 and 0.12, which is 12% and 15% of that ratio. For Cl₂ the ratio is 1.07, whereas (11) with $i=0$ and non-negative $a$ and $\pi$ gives at most 1. Within this calculation, then, effects outside the hybrid model contribute at least the excess over 1, about 0.07, to the ratio. The calculation does not assign them to individual sources, and a different definition of the populations would change $U_{\rm pop}$.

Multiplying the gradient ratios by $-110$ MHz gives couplings of $-118$, $-89$ and $-4.2$ MHz. They differ from the rough measured inputs by 7%, 4% and 25% of those inputs. All these values belong to a single basis, and their dependence on it is not examined here.

## Remark: why a small coupling is hard to read

In the NaCl row $U_{\rm pop}$ and the gradient ratio differ by less than 0.01, which is still about 15% of the ratio. This small absolute difference does not establish that the coupling measures electron sharing. A positive ion at distance $R$ produces a gradient at the chlorine nucleus even if no electron is shared. In atomic units, the second derivative found in Lemma 1, with the sign for a unit positive charge at $z=R$, gives

$$V_{\rm bare}=\frac{3R^2-R^2}{R^5}=\frac{2}{R^3}. \tag{13}$$

At $R=4.46$ bohr this is 0.0225 a.u. The gradient also distorts the electron cloud of Cl⁻, and the distorted cloud adds its own gradient at the nucleus. To first order in the outside charge the total is $F\,V_{\rm bare}$. The factor $F$ is a property of the ion alone only when the charge lies wholly outside the electron cloud. Otherwise it also depends on $R$.

A Hartree–Fock calculation of Cl⁻ between two weak equal charges at $z=\pm R$, with $R=4.46$ bohr and with diffuse functions added to the chlorine basis, gives $F=47.6$. At this distance the charges lie within the outer part of the Cl⁻ cloud, so this value belongs to this $R$ and is not the limiting factor of the ion for a distant charge. The symmetric arrangement cancels the electric field at the nucleus and leaves the field gradient. For a unit charge at the NaCl distance the first-order estimate is

$$V_{\rm ion}=47.6\times0.0225\ \text{a.u.}\approx1.07\ \text{a.u.},$$

$$\chi_{\rm ion}=-110\times\frac{1.07}{5.70}\ \text{MHz}\approx-21\ \text{MHz}.$$

This has the sign of the measured coupling and nearly four times its size. It is not a prediction for NaCl, because it omits effects quadratic in the ion's field, the overlap repulsion between the ions, and electron sharing. The full calculation gives 0.22 a.u., about 0.86 a.u. lower. The molecular calculation lacks the diffuse functions used for Cl⁻, so part of this difference may come from the basis. The rest combines the higher-order effects of the field, overlap repulsion and electron sharing. The calculation does not separate these.

The small coupling is thus the remainder of larger contributions when the gradient is divided in this way. It shows that the total gradient at chlorine is small compared with that of the atom. It does not by itself show that 5% of an electron pair bond is present. For Cl₂ and ICl the p-shell imbalance is large, and both the measured $U$ and the gradient ratio agree with the Löwdin populations in the table to within 0.15. This does not bound the difference for other definitions of the populations.

The angular averages, the hybrid formula, the atomic reference and the molecular comparison are covered by the numerical check that accompanies this text.

## Computed results

```
Atomic coupling chi_210, rough input: 110 MHz
Atomic constant B = chi_210/2: 55 MHz
Angular factors p_z, p_x: 0.800, -0.400
Q of 35Cl, rough input: -0.082 barn
Conversion: 234.96 MHz per (barn a.u.)
Free Cl <r^-3> of 3p: 6.484 bohr^-3
V_210, one p_z electron: -5.187 a.u.
chi_210 from Hartree-Fock V_210 and Q: 99.9 MHz
V_zz of free Cl, hole in p_z (UHF): 5.704 a.u.
Cl2: bond length, input: 1.99 angstrom
Cl2: measured coupling, rough input: -110.0 MHz
Cl2: U from measured coupling: 1.000
Cl2: Hartree-Fock V_zz at Cl: 6.093 a.u.
Cl2: ratio V_mol/V_atom: 1.068
Cl2: coupling from ratio: -117.5 MHz
Cl2: populations N_x, N_z: 1.993, 1.053
Cl2: U from populations: 0.941
ICl: bond length, input: 2.32 angstrom
ICl: measured coupling, rough input: -86.0 MHz
ICl: U from measured coupling: 0.782
ICl: ionic character i for s share 0.00: 0.218
ICl: ionic character i for s share 0.15: 0.080
ICl: Hartree-Fock V_zz at Cl: 4.632 a.u.
ICl: ratio V_mol/V_atom: 0.812
ICl: coupling from ratio: -89.3 MHz
ICl: populations N_x, N_z: 1.993, 1.302
ICl: U from populations: 0.692
NaCl: bond length, input: 2.36 angstrom
NaCl: measured coupling, rough input: -5.6 MHz
NaCl: U from measured coupling: 0.051
NaCl: ionic character i for s share 0.00: 0.949
NaCl: ionic character i for s share 0.15: 0.940
NaCl: Hartree-Fock V_zz at Cl: 0.218 a.u.
NaCl: ratio V_mol/V_atom: 0.038
NaCl: coupling from ratio: -4.2 MHz
NaCl: populations N_x, N_z: 1.982, 1.939
NaCl: U from populations: 0.044
NaCl distance: 4.460 bohr
Bare gradient of unit charge: 0.0225 a.u.
Amplification factor of Cl-: 47.6
First-order ion-only V_zz: 1.074 a.u.
First-order ion-only coupling: -20.7 MHz
```
